# Dipole winding and bright p-like excitons in biased bilayer graphene, part 2

The problem is which excitons of biased bilayer graphene absorb circular ($\sigma_\pm$) light. In the example the lowest three, s-, p- and p-like, lie at 78.4, 87.7 and 88.8 meV, with in-plane strengths $4.87\times10^{-3}$, $0.116$ and zero nm$^{-2}$.

Units are meV and nm, $\hbar=1$; $e^2$ means $e^2/4\pi\epsilon_0=1439.96$ meV nm. $X_\pm=X_x\pm iX_y$, $k_\pm=ke^{\pm i\varphi}$, $\vartheta=\varphi-\varphi'$, $\int_{\mathbf k}=\int d^2k/(2\pi)^2$. In area $\mathcal A$, an exciton of energy $\Omega$ has envelope $A$, $\int_{\mathbf k}|A|^2=1$. With $E_{cv}=E_c-E_v$ and screened interaction $W$, the Tamm-Dancoff equation is

$$[E_{cv}(\mathbf k)-\Omega]A(\mathbf k)=\int_{\mathbf k'}W(|\mathbf k-\mathbf k'|)\,F(\mathbf k,\mathbf k')A(\mathbf k'),\qquad F=\langle c\mathbf k|c\mathbf k'\rangle\langle v\mathbf k'|v\mathbf k\rangle.\tag{2}$$

It omits the exchange $\langle aj|V|ib\rangle$, in which $V$ is the interaction without screening by the bilayer's own transitions and $a=c\mathbf k$, $i=v\mathbf k$, $b=c\mathbf k'$, $j=v\mathbf k'$. Dipoles and strengths are

$$r_\pm(\mathbf k)=-\frac{i\,\langle c|v_\pm|v\rangle}{E_{cv}},\qquad v_\pm=(\partial_x\pm i\partial_y)H.\tag{3}$$

$$d_\pm=\int_{\mathbf k}A^*r_\pm,\qquad f_\pm=\frac{2m_0}{\hbar^2}\,\Omega\,\frac{|d_\pm|^2}{2}=\frac{\Omega|d_\pm|^2}{\hbar^2/m_0}.\tag{4}$$

The first derivation used two bands, with $\sigma_+=|1\rangle\langle2|=\sigma_-^\dagger$, $C=\cos(\theta/2)$, $S=\sin(\theta/2)$, $\tan\theta=ak^w/\Delta$:

$$H=\Delta\sigma_z+a\,(k_-^w\sigma_++k_+^w\sigma_-).\tag{5}$$

$$|c\rangle=(C,\;Se^{iw\varphi}),\qquad |v\rangle=(-Se^{-iw\varphi},\;C).\tag{6}$$

$$\langle c|v_+|v\rangle=2wa\,k^{w-1}C^2e^{-i(w-1)\varphi},\qquad \langle c|v_-|v\rangle=-2wa\,k^{w-1}S^2e^{-i(w+1)\varphi},\tag{7}$$

$$F=(CC'+SS'e^{-iw\vartheta})^2.\tag{9}$$

With $A=a_m(k)e^{im\varphi}$ ($|m|=0,1,2,3$: s, p, d, f), $r_\pm=\tilde r_\pm(k)e^{il_\pm\varphi}$ and winding number $l_\pm=-w\pm1$,

$$[E_{cv}-\Omega]a_m(k)=\int\frac{k'dk'}{2\pi}K_m(k,k')a_m(k'),\qquad K_m=\int\frac{d\vartheta}{2\pi}\,WF\,e^{-im\vartheta}.\tag{10}$$

$$d_\pm=\delta_{m,l_\pm}\int\frac{k\,dk}{2\pi}\,a_m^*\tilde r_\pm .\tag{11}$$

The bilayer matrix, in the order $(A_1,B_1,A_2,B_2)$, has valley $\xi=\pm1$, bias $U=2u$, $\pi=\xi k_x+ik_y$, lattice constant $a_0$, hoppings $\gamma_i$, $v=\sqrt3a_0\gamma_0/2$, $v_{3,4}=\sqrt3a_0\gamma_{3,4}/2$; unless stated, $\xi=+1$, $U>0$:

$$H=\begin{pmatrix}u&v\pi^*&-v_4\pi^*&v_3\pi\\ v\pi&u&\gamma_1&-v_4\pi^*\\ -v_4\pi&\gamma_1&-u&v\pi^*\\ v_3\pi^*&-v_4\pi&v\pi&-u\end{pmatrix}.\tag{12}$$

The second derivation assumes

$$H(k,\varphi)=R\,H_0(k)\,R^\dagger,\qquad R=e^{-ij\varphi},\qquad j=\mathrm{diag}(j_a),\qquad H_0=H(k,0).\tag{13}$$

The $j_a$ have integer differences. Bands are nondegenerate and lie at $k=0$ on orbitals with $j_c,j_v$; making these nonvanishing reference components positive defines the smooth gauge, used throughout. Then (10) and (11) hold, with

$$|c\rangle=e^{ij_c\varphi}R|c_0\rangle,\qquad|v\rangle=e^{ij_v\varphi}R|v_0\rangle.\tag{14}$$

$$\langle c|v_\pm|v\rangle=e^{i(-w\pm1)\varphi}g_\pm(k),\qquad w=j_c-j_v,\qquad g_\pm=\langle c_0|\partial_kH_0|v_0\rangle\mp\frac{E_{cv}}{k}\langle c_0|j|v_0\rangle,\tag{15}$$

$$F=\sum_ac_{0a}^*c'_{0a}e^{i(j_a-j_c)\vartheta}\;\sum_bv'^*_{0b}v_{0b}e^{-i(j_b-j_v)\vartheta}.\tag{16}$$

### The four-band model

For $\gamma_3=0$ the elements $H_{A_1B_1}$ and $H_{A_2B_2}$ carry $e^{-i\varphi}$ and $H_{B_1A_2}$ is constant, so (13) holds with $j=(1,0,0,-1)$. The $\gamma_4$ elements connect $A_1A_2$ and $B_1B_2$, with difference 1 and phase $e^{-i\varphi}$, and respect it. Hence $w=1-(-1)=2$ with no expansion in $U/\gamma_1$. Reversing $U$ exchanges $j_c$ and $j_v$. Changing valley reverses $j$, since (12) obeys $H_{-}(\mathbf k)=H_{+}(-\mathbf k)^*$. The computed windings are $(l_+,l_-)=(-1,-3)$, and $(+3,+1)$ after either reversal.

The assumptions on the bands can be proved for $\gamma_3=\gamma_4=0$, $k\ne0$. Given $E$ and $A_1$, the first row fixes $B_1$, the second $A_2$ and the third $B_2$, since $vk$ and $\gamma_1$ are nonzero. An eigenvector is thus fixed by $A_1$: levels are nondegenerate and $A_1=0$ would give the null vector. Reading the rows upward gives the same for $B_2$.

The determinant of this tridiagonal matrix, with $x=v^2k^2$, is $[(E-u)^2-x][(E+u)^2-x]-\gamma_1^2(E^2-u^2)$. Setting it to zero,

$$(E^2-u^2)^2-2x(E^2+u^2)+x^2-\gamma_1^2(E^2-u^2)=0.$$

A band extremum at $k\neq0$ needs the $x$ derivative to vanish, $x=E^2+u^2$. Substitution gives $-4E^2u^2-\gamma_1^2(E^2-u^2)=0$. The spectrum is even in $E$, so the gap is

$$E_g=2|E|=U\gamma_1/\sqrt{U^2+\gamma_1^2},\tag{17}$$

smaller than $U$ and reached on a ring.

The amplitudes at small $k$ come from solving the rows order by order. For $c$, put $A_1=1$, $E=u+O(k^2)$. Row $B_1$ gives $A_2=-vk_+/\gamma_1$. Row $A_2$, $\gamma_1B_1-UA_2+O(k^3)=0$, gives $B_1=-Uvk_+/\gamma_1^2$. Row $B_2$, $vk_+A_2-UB_2=0$, gives $B_2=-v^2k_+^2/\gamma_1U$. For $v$, put $B_2=1$, $E=-u+O(k^2)$. Row $A_2$ gives $B_1=-vk_-/\gamma_1$. Row $B_1$, $UB_1+\gamma_1A_2+O(k^3)=0$, gives $A_2=Uvk_-/\gamma_1^2$. Row $A_1$, $UA_1+vk_-B_1=0$, gives $A_1=v^2k_-^2/\gamma_1U$. With $v_+=2v(|A_1\rangle\langle B_1|+|A_2\rangle\langle B_2|)$ and $v_-=v_+^\dagger$,

$$\langle c|v_+|v\rangle=2v\Big(-\frac{vk_-}{\gamma_1}-\frac{vk_-}{\gamma_1}\Big)=-\frac{4v^2}{\gamma_1}k_-,\qquad\langle c|v_-|v\rangle=2v\Big(-\frac{v^3k_-^3}{\gamma_1^3}-\frac{v^3k_-^3}{\gamma_1^3}\Big)=-\frac{4v^4}{\gamma_1^3}k_-^3.\tag{18}$$

The first agrees with the two-band result. The second has the same phase as (7) but a lower power, since (7) gives $kS^2\propto k^5$ for $w=2$.

### Trigonal warping

The element $H_{A_1B_2}=v_3ke^{i\varphi}$ should carry $e^{-2i\varphi}$ to obey (13). The mismatch is $e^{3i\varphi}$, which equals one for $\varphi=2\pi/3$, so $H(k,\varphi+2\pi/3)=R_3H(k,\varphi)R_3^\dagger$ with $R_3=e^{-2\pi ij/3}$. The argument for (14) applies to this one step, and $v_\pm$ gains $e^{\pm2\pi i/3}$ because the gradient rotates as a vector. Therefore

$$r_\pm(k,\varphi+2\pi/3)=e^{2\pi il_\pm/3}\,r_\pm(k,\varphi),\qquad l_\pm=-w\pm1,$$

and $r_\pm$ contains the harmonics $l_\pm+3n$. The kernel is invariant when both momenta turn by $2\pi/3$, so each eigenstate contains one class of $m$ modulo 3. In (4), $\sigma_+$ reaches the class $m\equiv-1$ and $\sigma_-$ the class $m\equiv-3\equiv0$. The class $m\equiv+1$ stays dark to light polarized in the plane. A field along $z$ couples to the layer dipole $\langle c|z|v\rangle$, whose angular factor is $e^{-iw\varphi}$ by (14), and so reaches the class $m\equiv-2\equiv+1$; with a layer spacing of 0.335 nm and no local-field correction, the third state of the example below has about $8\times10^{-6}$ nm$^{-2}$ in this polarization, less than $10^{-4}$ of the p line. The lattice has this threefold symmetry even for $\gamma_3=0$, through terms of higher order in $ka_0$; both the absence of forbidden harmonics and the presence of $l_\pm+3$ were tested on the lattice matrix.

The winding number itself is now fixed modulo 3. Over each third of a circle the phase advances by $2\pi l_\pm/3+2\pi n$, so the total is $l_\pm+3n$. The $\gamma_3$ term adds $2v_3|A_1\rangle\langle B_2|$ to $v_-$, which gives $\langle c|v_-|v\rangle=2v_3$ at $k=0$, a constant of winding zero. The computed $l_-$ is 0 on the circles $k=0.02$ and $0.15$ nm$^{-1}$ and $-3$ on $k=0.3$ nm$^{-1}$, while $l_+=-1$ on all three. A winding number can change between circles only where the function vanishes, so $r_-$ has zeros of total winding $-3$ in the annulus between the last two. With warping, the class modulo 3 decides what is allowed, and the winding on a particular circle does not.

For the s state $d_-$ vanishes at $\gamma_3=0$. At first order it receives the $m=0$ harmonic of $\delta r_-$ and the $m=-3$ admixture in $\delta A$, both linear in $\gamma_3$, so $f_-\propto\gamma_3^2$ at leading order. Doubling $\gamma_3$ from 10 to 20 meV multiplies the computed strength by 4.000.

### Worked example

The hoppings are rough sizes for bilayer graphene: $\gamma_0\approx3000$, $\gamma_1\approx400$, $\gamma_3\approx300$ meV, $a_0\approx0.25$ nm, with $\gamma_4=0$. The bias $U=100$ meV and the screening are chosen round values. A charge sheet $\sigma e^{i\mathbf q\cdot\mathbf r}$ between grounded gates at $z=\pm D$ in a medium $\epsilon$ has potential $B\sinh q(D-|z|)$. The jump of its slope, $2Bq\cosh qD=4\pi\sigma/\epsilon$, gives $V(q)=2\pi e^2\tanh(qD)/\epsilon q$. A sheet polarizability $\alpha$ induces the charge $-\alpha q^2\phi$, so the screened interaction is $V$ divided by $1+r_0q\tanh qD$ with $r_0=2\pi\alpha/\epsilon$. The values are $\epsilon=4$, $D=10$ nm, $r_0=10$ nm, with a cutoff $k_{\max}=1.5$ nm$^{-1}$.

Then $v=649.52$ and $v_3=64.95$ meV nm, and $v^2/\gamma_1=1054.7$ meV nm$^2$. Equation (18) gives $4\times1054.7=4219$ meV nm$^2$ and $4\times1054.7^2/400=11124$ meV nm$^4$, against 4219 and 11122 from diagonalization at a small finite $k$. The warped constant is $2v_3=129.90$ meV nm. Equation (17) gives $100\times400/412.31=97.01$ meV, and $vk=\sqrt{48.5^2+50^2}=69.7$ meV puts the ring at $0.107$ nm$^{-1}$.

For $\gamma_3=0$, equation (10) with (16) gives for the lowest state of each $m$:

| $m$ | $\Omega$ (meV) | binding (meV) | $f$ (nm$^{-2}$) |
|---|---|---|---|
| 0 | 78.6 | 18.4 | dark |
| $-1$ | 89.3 | 7.7 | $0.119$, $\sigma_+$ |
| $+1$ | 91.1 | 5.9 | dark |
| $-3$ | 95.9 | 1.15 | $5.3\times10^{-6}$, $\sigma_-$ |

With $|d_+|^2=0.1017$ and $\hbar^2/m_0=76.200$ meV nm$^2$, $f_+=89.34\times0.1017/76.200=0.119$ nm$^{-2}$. The $m=-1$ state lies 1.73 meV below $m=+1$, and the f line has $4.4\times10^{-5}$ of the strength of the p line ($4.5\times10^{-5}$ with the cutoff doubled). The zeros in this radial calculation are imposed by (11) and test nothing. The test is a second solution of (2) on a two-dimensional polar grid, with a random phase on every band state and $m$ read off afterwards. It gives pure $m$ states, forbidden strengths at roundoff level, the same energies 78.62 and 89.34 meV, and $f_+=0.1193$ against $0.1192$ nm$^{-2}$. The grid has a discrete rotation symmetry of high order, so the test is blind to harmonics differing by that order.

With $\gamma_3$ on, the gap falls to 92.6 meV at $k=0.152$ nm$^{-1}$. The three lowest states are those quoted at the start, with binding energies 14.2, 5.0 and 3.9 meV and weights 0.94, 0.73 and 0.55 (0.56 on finer grids) in $m=0,-1,+1$. The s state has $|d_-|^2=0.0047$ and $f_-(s)/f_+(p)=0.042$, a ratio that agrees within five per cent with a coarser grid. The p line at 87.7 meV corresponds to 14.1 μm. Its strength changes from 0.119 to 0.116 nm$^{-2}$ although a quarter of its weight has left $m=-1$; this is recorded and not explained. The largest harmonic of the fourth state carries roughly a third of its weight (0.29 on the grid used, a value that is not converged), so a hydrogenic name does not fit it. On the grid used, the fifth and sixth lie 0.10 and 0.14 meV above the gap; these digits depend on the grid. The comparison with the coarser grid was made only for the three lowest energies, to within 0.2 meV, so the calculation does not decide whether these two belong to the continuum or are weakly bound. Since the other valley mirrors these rules, $\sigma_+$ light excites p in valley $+$ and s in valley $-$. The numerical output lists the main results; the strength along $z$, the finer-grid weight, the doubled-cutoff ratio, the values with the lattice matrix or the model polarizability, and the exchange shift of 0.85 meV come from separate calculations.

The decimals describe the model. It omits the lattice terms of higher order in $ka_0$, $\gamma_4$, the layer dependence of $W$, the fall of the polarizability at large $q$, dynamical screening, self-energy corrections, coupling beyond Tamm-Dancoff, remote bands and short-range exchange. The lattice terms carry the harmonics $l_\pm+3$: with the lattice matrix and the same hoppings the s line rises to $5.4\times10^{-3}$ nm$^{-2}$ and the p-to-s ratio falls from 24 to 21, while the three lowest energies move by at most 0.02 meV. The induced charge $-\alpha q^2\phi$ is a small-$q$ form: the static polarizability of the four-band model with $\gamma_3=0$ corresponds to $r_0\approx12$ nm at small $q$, 8 nm at $0.27$ nm$^{-1}$ and 3 nm at $0.6$ nm$^{-1}$, and using it moves the three lines by about 0.5 meV and the ratio to about 22.

### Consequence for the dispersion

At total momentum $\mathbf Q$ the pairs are $c^\dagger_{c\mathbf k_1}c_{v\mathbf k_2}$ with $\mathbf k_{1,2}=\mathbf k\pm\mathbf Q/2$. The exchange element $\langle aj|V|ib\rangle$ becomes $V(Q)\,O(\mathbf k,\mathbf Q)O^*(\mathbf k',\mathbf Q)/\mathcal A$ with $O=\langle c\mathbf k_1|v\mathbf k_2\rangle$. Between excitons it is $V(Q)\rho_X\rho_{X'}^*$, $\rho_X=\int_{\mathbf k}A_{\mathbf Q}^*O$, where $A_{\mathbf Q}$ solves the equation with the direct kernel. To first order $O=\tfrac12\mathbf Q\cdot(\langle\nabla c|v\rangle-\langle c|\nabla v\rangle)=-\mathbf Q\cdot\langle c|\nabla v\rangle=i\mathbf Q\cdot\mathbf r_{cv}$, using $\nabla\langle c|v\rangle=0$. Hence $\rho=\tfrac i2(Q_+d_-+Q_-d_+)$ at this order: bright states have $|\rho|=Q|d_\pm|/2$.

For $\gamma_3=0$, rotate $\mathbf k$ and $\mathbf Q$ together by $\chi$. By (14), $O$ gains $e^{-iw\chi}$. A nondegenerate state followed smoothly from $Q=0$ gains $e^{im\chi}$. So $\rho$ gains $e^{-i(m+w)\chi}$, and a function analytic in $Q_x,Q_y$ with this phase starts no lower than $Q^{|m+w|}$.

For $\gamma_4=0$ a further symmetry acts. Let $P$ reverse the order of the four orbitals and $\Sigma=\mathrm{diag}(1,-1,1,-1)$. Inspection of (12) gives $PH(U)^*P=H(-U)$. All remaining hops join an $A$ site to a $B$ site, so $\Sigma H(U)\Sigma=-H(-U)$. Then $H(U)\Sigma Pc^*=-\Sigma H(-U)Pc^*=-E_c\Sigma Pc^*$, so $v=-\Sigma Pc^*$ in the smooth gauge and $E_v=-E_c$. The matrix $\Sigma P$ is antisymmetric, because $P$ pairs sites of opposite $\Sigma$. Thus $O=-c^\dagger_{\mathbf k_1}\Sigma Pc^*_{\mathbf k_2}$ is odd under $\mathbf Q\to-\mathbf Q$. The pair energy $E_c(\mathbf k_1)+E_c(\mathbf k_2)$ and the form factor $\langle c\mathbf k_1|c\mathbf k_1'\rangle\langle c\mathbf k_2|c\mathbf k_2'\rangle$ are even. If also $\gamma_3=0$, the rotation $\chi=\pi$ leaves the equation invariant and multiplies $O$ by $e^{-2\pi i}=1$. Combining the two, parity $\mathbf k\to-\mathbf k$ is conserved at fixed $\mathbf Q$ and $O$ is odd under it, so $\rho=0$ at every $Q$ for states of even $m$. At $Q=0.02$ nm$^{-1}$ the computed $|\rho|$ is $10^{-18}$ nm$^{-1}$ for s and $3.18\times10^{-3}$ nm$^{-1}$ for $m=-1$, 0.3% below the linear estimate $0.02\times\sqrt{0.1017}/2=3.19\times10^{-3}$ nm$^{-1}$. The difference contains both higher orders in $Q$ and grid error, since $\rho$ comes from a coarse two-dimensional grid and $|d_+|^2$ from the radial calculation. With $\gamma_4=100$ meV, chosen to break the symmetry, the exponents are 1.000, 2.000 and 2.999 for $m=-1,0,+1$. With $\gamma_3$ on, $|\rho|=Q|d_-|/2$ for s was tested at small $Q$.

The bright p state occurs in four degenerate spin-conserving copies, two valleys times two spins. The matrix $V\rho_i\rho_j^*$ has rank one, so three combinations are unshifted and one rises by $V\sum_i|\rho_i|^2=VQ^2|d_+|^2$:

$$\delta\Omega=\frac{2\pi e^2}{\epsilon}|d_+|^2\,Q\tanh(QD).\tag{19}$$

The prefactor is $2\pi\times1439.96\times0.1017/4=230$ meV nm, and at $Q=0.02$ nm$^{-1}$ the shift is $230\times0.02\times0.197=0.91$ meV. Equation (19) is first order in the exchange and leading order in $Q$, and ignores screening of $V$ by other transitions; letting the exchange couple to all Tamm-Dancoff states of the model lowers the shift at $Q=0.02$ nm$^{-1}$ to about 0.85 meV. It is quadratic for $QD\ll1$ and linear in $|Q|$ without gates.

### What each derivation assumes

Both derivations take the Tamm-Dancoff equation (2), an interaction that depends on $|\mathbf q|$, a gap at every $\mathbf k$ used, and the smooth gauge. Both end in (11).

The first assumes the two-band form (5). It returns the amplitudes (7) and the form factor (9) in closed form, and with them the inequality of the two allowed channels and the origin of the $\pm m$ splitting. Applied to the bilayer it needs $U,vk\ll\gamma_1$ and identifies the velocity with the gradient of the reduced matrix. The phases and the leading $\sigma_+$ amplitude survive this, while the $\sigma_-$ amplitude does not: the bare model (5) gives $k^5$ and the four-band result (18) is $k^3$. The power is lost by truncating the reduced matrix at the form (5). A reduction kept to higher order, with symmetrically orthonormalized low-energy states, has a gradient that already gives $k^3$, with about half the coefficient in (18); the rest comes from the $\mathbf k$ dependence of the eliminated dimer components.

The second assumes the covariance (13), nondegenerate bands and a nonvanishing reference component. It needs no small parameter and no limit on the number of bands, identifies $w$ with $j_c-j_v$, and carries over to threefold symmetry, where it shows that the class $m\equiv+1$ stays dark to light polarized in the plane. It gives no magnitudes: $g_\pm$ must be computed, and the factor of 24 between p and s is a property of the parameters, of the continuum matrix (12) and of the chosen screening. It is a computed value, and no estimate of it in closed form is derived here. Both derivations assume a gap. In model (5) with $\Delta=0$, equations (3) and (7) give $|r_\pm|=w/2k$, which diverges at $k=0$, and the states (6) depend there on the direction of approach, so no smooth gauge exists. A perturbation that breaks the threefold rotation of the band states or of $E_{cv}$ removes the symmetry argument for the dark class and in general gives it strength. A term proportional to the unit matrix, such as a tilt $t\,k_x\,1$, changes neither the states nor $E_{cv}$ nor $r_\pm$, and leaves the class dark.

## Computed results

```
inputs: g0=3000 g1=400 g3=300 U=100 meV, a=0.25 nm, test g4=100 meV
inputs: eps=4, D=10 nm, r0=10 nm, kmax=1.5 1/nm
e^2/(4 pi eps0) = 1439.96 meV nm, hbar^2/m0 = 76.200 meV nm^2
v = 649.52 meV nm, v3 = 64.95 meV nm, v^2/g1 = 1054.7 meV nm^2
two-band w=+1: windings l+=+0, l-=-2
two-band w=+2: windings l+=-1, l-=-3
two-band w=+3: windings l+=-2, l-=-4
two-band w=-2: windings l+=+3, l-=+1
four-band g3=0 xi=+1 U=+100 meV: l+=-1, l-=-3
four-band g3=0 xi=-1 U=+100 meV: l+=+3, l-=+1
four-band g3=0 xi=+1 U=-100 meV: l+=+3, l-=+1
small k: |v+|/k = 4219 meV nm^2, |v-|/k^3 = 11122 meV nm^4
warped, k->0: <c|v-|v> = 129.90 meV nm
warped ring k=0.02 1/nm: l+=-1, l-=+0
warped ring k=0.15 1/nm: l+=-1, l-=+0
warped ring k=0.3 1/nm: l+=-1, l-=-3
gap isotropic = 97.01 meV at k = 0.107 1/nm
gap warped = 92.63 meV at k = 0.152 1/nm
isotropic, partial waves, lowest state of each m (f in 1/nm^2):
 m=-4: Omega=96.68 meV, Eb=0.33 meV, f+=0.000e+00, f-=0.000e+00
 m=-3: Omega=95.86 meV, Eb=1.15 meV, f+=0.000e+00, f-=5.298e-06
 m=-2: Omega=93.41 meV, Eb=3.60 meV, f+=0.000e+00, f-=0.000e+00
 m=-1: Omega=89.34 meV, Eb=7.68 meV, f+=1.192e-01, f-=0.000e+00
 m=+0: Omega=78.62 meV, Eb=18.40 meV, f+=0.000e+00, f-=0.000e+00
 m=+1: Omega=91.07 meV, Eb=5.95 meV, f+=0.000e+00, f-=0.000e+00
 m=+2: Omega=94.95 meV, Eb=2.06 meV, f+=0.000e+00, f-=0.000e+00
2D random gauge: Omega(s)=78.62 meV, Omega(m=-1)=89.34 meV
2D random gauge: f+(m=-1)=1.193e-01 1/nm^2
p splitting Omega(+1)-Omega(-1) = 1.73 meV
f-(m=-3)/f+(m=-1) = 4.443e-05
g3=g4=0, Q=0.02 1/nm: |rho(m=-1)| = 3.179e-03 1/nm, |rho(s)| = 1e-18 1/nm
g4 on, rho ~ Q^p (Q=0.002, 0.004 1/nm), m=-1: p = 1.000
g4 on, rho ~ Q^p (Q=0.002, 0.004 1/nm), m=+0: p = 2.000
g4 on, rho ~ Q^p (Q=0.002, 0.004 1/nm), m=+1: p = 2.999
|d+|^2 (m=-1) = 0.1017 (dimensionless)
exchange prefactor 2 pi e2 |d+|^2/eps = 230.1 meV nm
f-(s; g3=20 meV)/f-(s; g3=10 meV) = 4.000
warped (g3 on), lowest six states (f in 1/nm^2):
 m~+0 (weight 0.942): Omega=78.43 meV, Eb=14.20 meV, f+=1.27e-32, f-=4.87e-03
 m~-1 (weight 0.727): Omega=87.67 meV, Eb=4.96 meV, f+=1.16e-01, f-=1.60e-32
 m~+1 (weight 0.554): Omega=88.75 meV, Eb=3.88 meV, f+=1.60e-30, f-=1.01e-32
 m~+0 (weight 0.289): Omega=92.22 meV, Eb=0.41 meV, f+=8.84e-30, f-=3.42e-06
 m~+1 (weight 0.223): Omega=92.73 meV, Eb=-0.10 meV, f+=1.03e-27, f-=1.77e-32
 m~-1 (weight 0.153): Omega=92.77 meV, Eb=-0.14 meV, f+=8.33e-04, f-=5.81e-33
warped |d-|^2 (s) = 0.0047 (dimensionless)
warped f-(s)/f+(p, m=-1) = 0.0420, inverse = 23.8
bright p line: 87.67 meV = 14.14 micrometre
```
